# Why frequent collisions slow molecular reorientation: Hubbard's relation and its limits: a program that tests the result

```python
# Result under test: for a classical spherical top in an isotropic bath,
#   tau_l * tau_J -> I / [l(l+1) k T]   when eps = k T tau_J^2 / I -> 0
#   with all memory times of the bath shrinking in proportion to tau_J.
# tau_l : time integral of <P_l(u(0).u(t))>, u = axis fixed in the molecule
# tau_J : time integral of the normalized angular-momentum correlation
# I     : moment of inertia;  T : temperature;  t0 = sqrt(I/kT)
# Strong collisions randomize J completely; weak collisions are Langevin.
# A memory bath has random torques that persist for a finite time;
# "torque memory" is the decay time of their correlation.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre


def spin_matrices(l):
    m = np.arange(l, -l - 1, -1)
    raising = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    lx = (raising + raising.T) / 2
    ly = (raising - raising.T) / 2j
    return lx, ly, np.diag(m)


def lowering_matrices(modes, nmax):
    """Lowering operators on Hermite polynomials of total degree <= nmax."""
    states = [s for s in itertools.product(range(nmax + 1), repeat=modes)
              if sum(s) <= nmax]
    states.sort(key=sum)
    index = {s: i for i, s in enumerate(states)}
    lower = [np.zeros((len(states), len(states))) for _ in range(modes)]
    for s, col in index.items():
        for k in range(modes):
            if s[k] > 0:
                target = s[:k] + (s[k] - 1,) + s[k + 1:]
                lower[k][index[target], col] = np.sqrt(s[k])
    return lower


def memory_drift(memory):
    """Drift of (angular velocity, torque); time unit is tau_J."""
    gamma = 1 / memory
    coupling = np.sqrt(gamma)
    return np.array([[0, -coupling], [coupling, gamma]])


def relaxation_matrix(l, eps, bath, nmax, memory=None):
    """Minus the joint generator of orientation and bath; tau_J = 1."""
    lower = lowering_matrices(6 if bath == "memory" else 3, nmax)
    size = len(lower[0])
    if bath == "strong":
        gamma_op = np.eye(size)
        gamma_op[0, 0] = 0
    elif bath == "weak":
        gamma_op = sum(a.T @ a for a in lower)
    else:
        drift = memory_drift(memory)
        gamma_op = np.zeros((size, size))
        for axis in range(3):
            pair = (lower[axis], lower[axis + 3])
            for i in range(2):
                for j in range(2):
                    gamma_op += drift[i, j] * pair[j].T @ pair[i]
    matrix = np.kron(gamma_op, np.eye(2 * l + 1)).astype(complex)
    for axis, spin in enumerate(spin_matrices(l)):
        velocity = lower[axis] + lower[axis].T
        matrix -= 1j * np.sqrt(eps) * np.kron(velocity, spin)
    return matrix


def tau_matrix(l, eps, bath, nmax, memory=None):
    """tau_l / tau_J from inversion of the joint generator."""
    matrix = relaxation_matrix(l, eps, bath, nmax, memory)
    source = np.zeros(len(matrix), complex)
    source[l] = 1
    return np.linalg.solve(matrix, source)[l].real


def free_correlation(l, x):
    """Thermal free-top correlation at time x in units of t0."""
    return sum((1 - (m * x)**2) * np.exp(-(m * x)**2 / 2)
               for m in range(-l, l + 1)) / (2 * l + 1)


def tau_renewal(l, tau_j):
    """tau_l for strong collisions; all times in units of t0."""
    rate = 1 / tau_j
    plateau = 1 / (2 * l + 1)
    part = quad(lambda x: np.exp(-rate * x)
                * (free_correlation(l, x) - plateau),
                0, 14, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    survival = plateau + rate * part
    return tau_j * survival / (1 - survival)


# Free-top correlation from its definition: average over axes and speeds.
cosine, wc = np.polynomial.legendre.leggauss(40)
node, wn = np.polynomial.legendre.leggauss(200)
speed = 5 * (node + 1)
maxwell = 5 * wn * np.sqrt(2 / np.pi) * speed**2 * np.exp(-speed**2 / 2)
for l in (1, 2, 3):
    for x in (0.7, 1.9):
        overlap = (cosine[:, None]**2
                   + (1 - cosine[:, None]**2) * np.cos(speed * x))
        direct = (wc / 2) @ eval_legendre(l, overlap) @ maxwell
        assert abs(direct - free_correlation(l, x)) < 1e-9

# Diffusion limit for three kinds of bath; first corrections for weak and
# strong collisions.
small = 1e-5
coefficients = {}
for l in (1, 2, 3):
    lam = l * (l + 1)
    for bath, expected in (("weak", lam - 0.5), ("strong", 2 * lam - 1)):
        ratio = tau_matrix(l, small, bath, 3) * lam * small
        coefficients[l, bath] = (ratio - 1) / small
        assert abs(coefficients[l, bath] / expected - 1) < 0.01
    for memory in (1.0, 3.0):
        ratio = tau_matrix(l, small, "memory", 2, memory) * lam * small
        assert abs(ratio - 1) < 2e-3
for memory in (1.0, 3.0):
    drift = memory_drift(memory)
    area = quad(lambda t: expm(-drift * t)[0, 0], 0, 60 * memory,
                limit=400)[0]
    assert abs(area - 1) < 1e-6

# Final exponential decay compared with the integral time, weak collisions.
eps_test = 1e-3
slowest = np.linalg.eigvals(relaxation_matrix(2, eps_test, "weak", 3))
decay_ratio = 1 / (slowest.real.min()
                   * tau_matrix(2, eps_test, "weak", 3))
assert abs(decay_ratio - (1 - 6 * eps_test)) < 3e-4

# Dilute limit: more collisions then make reorientation faster.
for l in (1, 2, 3):
    assert abs(tau_renewal(l, 1000.0) / 1000.0 * 2 * l - 1) < 1e-3

# Example: liquid carbon tetrachloride, rough inputs.
temperature = 300.0
bond_nm = 0.177
chlorine_u = 35.45
tau_j = 0.10
kt = sc.k * temperature
inertia = 8 / 3 * chlorine_u * sc.atomic_mass * (bond_nm * 1e-9)**2
t0 = np.sqrt(inertia / kt) * 1e12
eps = (tau_j / t0)**2
product_2 = t0**2 / 6
hubbard = {l: t0**2 / (l * (l + 1) * tau_j) for l in (1, 2)}
strong_2 = t0 * tau_renewal(2, tau_j / t0)
strong_matrix = tau_j * tau_matrix(2, eps, "strong", 8)
assert abs(strong_matrix / strong_2 - 1) < 1e-3
weak_2 = tau_j * tau_matrix(2, eps, "weak", 5)
assert abs(weak_2 / (tau_j * tau_matrix(2, eps, "weak", 4)) - 1) < 1e-3
weak_decay = 1 / np.linalg.eigvals(
    relaxation_matrix(2, eps, "weak", 4)).real.min() * tau_j
memory_2 = {}
for memory_ps in (0.1, 0.3):
    values = [tau_j * tau_matrix(2, eps, "memory", n, memory_ps / tau_j)
              for n in (3, 4)]
    assert abs(values[1] / values[0] - 1) < 5e-3
    memory_2[memory_ps] = values[1]

# Random flights. For exponential flight times the integral of P_2 over a
# flight has the same mean as tau_J times P_2 at the end of that flight.
rng = np.random.default_rng(7)
molecules, flights = 60000, 160
u = np.zeros((3, molecules))
u[2] = 1
total = np.zeros(molecules)
for flight in range(flights):
    turn = rng.normal(size=(3, molecules)) * np.sqrt(eps)
    turn *= rng.exponential(size=molecules)
    angle = np.sqrt((turn**2).sum(axis=0))
    n = turn / angle
    cross = np.array([n[1] * u[2] - n[2] * u[1],
                      n[2] * u[0] - n[0] * u[2],
                      n[0] * u[1] - n[1] * u[0]])
    u = (u * np.cos(angle) + cross * np.sin(angle)
         + n * (n * u).sum(axis=0) * (1 - np.cos(angle)))
    total += 1.5 * u[2]**2 - 0.5
    if flight == 0:
        mean_square_turn = np.mean(np.arccos(np.clip(u[2], -1, 1))**2)
simulated_2 = tau_j * total.mean()
simulated_error = tau_j * total.std() / np.sqrt(molecules)
assert simulated_error < 0.015 * strong_2
assert abs(simulated_2 - strong_2) < 4 * simulated_error
assert abs(mean_square_turn / (4 * eps) - 1) < 0.07

# Both sides of the minimum of tau_2 as a function of tau_J.
table = [(tj, t0 * tau_renewal(2, tj / t0))
         for tj in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0, 10.0)]
assert table[0][1] > table[1][1] > table[2][1]
assert table[-1][1] > table[-2][1]
best = minimize_scalar(lambda y: tau_renewal(2, np.exp(y)),
                       bounds=(np.log(0.05), np.log(10)), method="bounded")
tau_j_min, tau_2_min = t0 * np.exp(best.x), t0 * best.fun
assert tau_2_min <= min(row[1] for row in table) + 1e-6
assert table[0][0] < tau_j_min < table[-1][0]

# Mixed chlorine isotopes make the inertia tensor slightly anisotropic.
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
sites = np.vstack([np.zeros(3), corners / np.sqrt(3) * bond_nm])
spreads = []
for heavy in range(5):
    masses = np.array([12.0] + [36.97] * heavy + [34.97] * (4 - heavy))
    centred = sites - masses @ sites / masses.sum()
    second = (centred * masses[:, None]).T @ centred
    moments = np.linalg.eigvalsh(np.trace(second) * np.eye(3) - second)
    spreads.append((moments[-1] - moments[0]) / moments.mean())
assert max(spreads[0], spreads[4]) < 1e-12
thermal_j = np.sqrt(3 * inertia * kt) / sc.hbar
quantum_x = sc.hbar / (kt * tau_j * 1e-12)
bath_quantum = quantum_x / 2 / np.tanh(quantum_x / 2) - 1

print("Liquid carbon tetrachloride, rough inputs")
print(f"temperature = {temperature:.0f} K")
print(f"C-Cl distance = {bond_nm:.3f} nm")
print(f"mean chlorine mass = {chlorine_u:.2f} u")
print(f"tau_J = {tau_j:.2f} ps")
print(f"moment of inertia = {inertia:.3e} kg m^2")
print(f"thermal rotation time sqrt(I/kT) = {t0:.3f} ps")
print(f"eps = kT tau_J^2/I = {eps:.5f} (no unit)")
print(f"rms turn per flight, 2 sqrt(eps) = "
      f"{np.degrees(2 * np.sqrt(eps)):.1f} degrees")
print(f"same, simulated = "
      f"{np.degrees(np.sqrt(mean_square_turn)):.1f} degrees")
print(f"Hubbard product, l=2 = {product_2:.4f} ps^2")
print(f"Hubbard tau_1 = {hubbard[1]:.3f} ps")
print(f"Hubbard tau_2 = {hubbard[2]:.3f} ps")
print(f"tau_2, strong collisions = {strong_2:.3f} ps")
print(f"tau_2, simulated flights = {simulated_2:.3f} "
      f"+/- {simulated_error:.3f} ps")
print(f"tau_2, weak collisions = {weak_2:.3f} ps")
print(f"final decay time, weak, l=2 = {weak_decay:.3f} ps")
for memory_ps, value in memory_2.items():
    print(f"tau_2, torque memory {memory_ps:.1f} ps = {value:.3f} ps")
print("Deviation from Hubbard tau_2:")
print(f"  strong = {100 * (strong_2 / hubbard[2] - 1):.1f} %")
print(f"  weak = {100 * (weak_2 / hubbard[2] - 1):.1f} %")
for memory_ps, value in memory_2.items():
    print(f"  memory {memory_ps:.1f} ps = "
          f"{100 * (value / hubbard[2] - 1):.1f} %")
print("First-correction coefficients of eps (no unit):")
for l in (1, 2, 3):
    print(f"  l={l}: weak {coefficients[l, 'weak']:.2f}, "
          f"strong {coefficients[l, 'strong']:.2f}")
print("Strong collisions: tau_J (ps), tau_2 (ps), tau_2/Hubbard")
for tj, t2 in table:
    print(f"  {tj:5.2f}  {t2:6.3f}  {t2 * tj / product_2:8.3f}")
print(f"minimum tau_2 = {tau_2_min:.3f} ps at tau_J = {tau_j_min:.3f} ps")
print(f"largest isotope spread of moments = {100 * max(spreads):.1f} %")
print(f"thermal rms J/hbar = {thermal_j:.0f} (no unit)")
print(f"bath quantum factor minus 1 at 1/tau_J = "
      f"{100 * bath_quantum:.2f} %")
print("OK")
```

It prints:

```
Liquid carbon tetrachloride, rough inputs
temperature = 300 K
C-Cl distance = 0.177 nm
mean chlorine mass = 35.45 u
tau_J = 0.10 ps
moment of inertia = 4.918e-45 kg m^2
thermal rotation time sqrt(I/kT) = 1.090 ps
eps = kT tau_J^2/I = 0.00842 (no unit)
rms turn per flight, 2 sqrt(eps) = 10.5 degrees
same, simulated = 10.4 degrees
Hubbard product, l=2 = 0.1979 ps^2
Hubbard tau_1 = 5.937 ps
Hubbard tau_2 = 1.979 ps
tau_2, strong collisions = 2.144 ps
tau_2, simulated flights = 2.108 +/- 0.014 ps
tau_2, weak collisions = 2.069 ps
final decay time, weak, l=2 = 1.971 ps
tau_2, torque memory 0.1 ps = 1.976 ps
tau_2, torque memory 0.3 ps = 1.774 ps
Deviation from Hubbard tau_2:
  strong = 8.3 %
  weak = 4.5 %
  memory 0.1 ps = -0.2 %
  memory 0.3 ps = -10.3 %
First-correction coefficients of eps (no unit):
  l=1: weak 1.50, strong 3.00
  l=2: weak 5.50, strong 11.00
  l=3: weak 11.50, strong 22.99
Strong collisions: tau_J (ps), tau_2 (ps), tau_2/Hubbard
   0.05   4.047     1.022
   0.10   2.144     1.083
   0.20   1.260     1.273
   0.50   0.803     2.028
   1.00   0.708     3.579
   2.00   0.797     8.059
   5.00   1.400    35.374
  10.00   2.583   130.516
minimum tau_2 = 0.708 ps at tau_J = 1.045 ps
largest isotope spread of moments = 2.8 %
thermal rms J/hbar = 74 (no unit)
bath quantum factor minus 1 at 1/tau_J = 0.54 %
OK
```
